\section*{Inverse-volume scaling of elastic image energies in defect supercells}

\section{The decision about cell size}

A formation energy for a neutral point defect has been computed in a 64-atom cell. One must decide whether to keep it, correct it, or pay for a larger cell, and whether to plot the results against $1/L$ or $1/V$. Here $V$ is the cell volume and $L=V^{1/3}$. If elastic images dominate the size error, the answer is
\begin{equation}
E(V)=E_\infty+\frac{A}{V}+O(V^{-5/3}),
\label{law}
\end{equation}
where $E$ is the defect energy after the energy of the perfect host in the same cell has been subtracted. Neglecting the remainder, two cells of one shape give $V_2E_2-V_1E_1=E_\infty(V_2-V_1)$, because $A$ cancels. Hence
\begin{equation}
E_\infty\simeq\frac{V_2E_2-V_1E_1}{V_2-V_1}.
\label{extrap}
\end{equation}

The following conditions apply. The cells have the same shape and orientation, and their vectors are fixed at those of the perfect host, so the mean strain is zero. The host is a mechanically stable insulator. The formula for $A$ derived below also assumes that it is not piezoelectric; in a piezoelectric host the power $1/V$ survives, but the acoustic matrix gains a direction-dependent electric stiffening, which for constants like those of ZnO changes $A$ by up to about 13\%, depending on the dipole. The defect is localised, neutral and without an electric dipole, and it keeps the same atomic and electronic state in every cell. Repeated indices are summed, and stress is positive in tension.

\section{First derivation: eliminating the lattice}

\subsection{Energy in terms of defect forces}

Let $u$ denote all atomic displacements from perfect host sites. Write the energy as
\begin{equation}
U(u)=\tfrac12\,u\cdot Du+W(u),
\end{equation}
where $D$ is the harmonic force-constant matrix of the host and $W$ contains everything the defect changes. $W$ may be strongly nonlinear, but it acts near the defect and depends on relative displacements. Equilibrium requires
\begin{equation}
Du=f,\qquad f=-\partial W/\partial u .
\end{equation}
Translation invariance of $W$ makes the forces $f$ sum to zero, so $u=Gf$ exists, with $G=D^{-1}$ on displacements other than uniform translation.

Now define $W^*(f)=\operatorname{stat}_v[W(v)+f\cdot v]$, where stat means the stationary value. This function does not know the cell size. Consider
\begin{equation}
\Phi_G(f)=W^*(f)-\tfrac12 f\cdot Gf .
\end{equation}
Since $\partial W^*/\partial f=v$, stationarity gives $v=Gf=u$. At that point
\begin{align}
\Phi_G&=W(u)+f\cdot u-\tfrac12f\cdot u\\
&=W(u)+\tfrac12u\cdot Du=U(u),
\end{align}
so the stationary value is the relaxed energy.

Going from an isolated defect to a periodic cell changes $G$ by $\delta G$. The forces change by $O(\delta G)$, but $\Phi$ is stationary in them, so this change enters the energy at second order. Therefore
\begin{equation}
E(V)-E_\infty=-\tfrac12 f\cdot\delta G\,f+O(\delta G^2),
\label{first}
\end{equation}
with $f$ the forces of the isolated defect. The factor $\tfrac12$ survives even for a nonlinear core.

\subsection{The long-wave limit}

Take first a host with one atom per primitive cell, of volume $\Omega$, and $N=V/\Omega$ sites. With $f(\mathbf k)=\sum_{\mathbf R}f_{\mathbf R}e^{-i\mathbf k\cdot\mathbf R}$,
\begin{equation}
f\cdot Gf=\frac1N\sum_{\mathbf k\ne0}f^\dagger(\mathbf k)D(\mathbf k)^{-1}f(\mathbf k).
\end{equation}
The term $\mathbf k=0$ is a translation and is absent. Expanding the exponential and using zero net force,
\begin{equation}
f_i(\mathbf k)=-iP_{ij}k_j+O(k^2),\qquad P_{ij}=\sum_{\mathbf R}f_{\mathbf R,i}R_j .
\end{equation}
The tensor $P$ is the elastic dipole. Rotational invariance makes it symmetric.

It can be read from the stress. A small homogeneous strain $\varepsilon$ displaces site $\mathbf R$ by $\varepsilon\mathbf R$. The harmonic host has no term linear in $\varepsilon$ at zero mean strain, while $W$ changes by $-f_{\mathbf R,i}\varepsilon_{ij}R_j$, summed over sites. Thus $\partial E/\partial\varepsilon_{ij}=-P_{ij}$. This derivative is also $V\sigma_{ij}$, so $P_{ij}=-V\sigma_{ij}$, up to corrections that vanish in large cells.

At long wavelength the lattice energy must equal the elastic energy, which gives $D(\mathbf k)\to\Omega\,\Gamma(\mathbf k)$ with $\Gamma_{il}(\mathbf k)=C_{ijlm}k_jk_m$ and $C$ the elastic moduli. Since $N\Omega=V$,
\begin{equation}
f\cdot Gf=\frac1V\sum_{\mathbf k\ne0}s(\mathbf k),\qquad s=\Omega f^\dagger D^{-1}f,
\end{equation}
and for small $k$
\begin{equation}
s(\mathbf k)\to h(\hat{\mathbf k})=(P\hat{\mathbf k})\cdot\Gamma(\hat{\mathbf k})^{-1}(P\hat{\mathbf k}).
\label{h}
\end{equation}
Two factors of $k$ from the forces cancel the $k^{-2}$ of the elastic response. What remains depends on direction alone.

The expansion of $s$ consists of rational functions of the components of $\mathbf k$, homogeneous of integer degree $n$. Such a term is multiplied by $(-1)^n$ when $\mathbf k\to-\mathbf k$. Because forces and force constants are real in real space, $s(-\mathbf k)=s(\mathbf k)^*$. As $s$ is itself real, it is even, and odd $n$ drop out. The first correction to $h$ has degree two.

\subsection{From a sum to the power of the volume}

For the isolated defect the allowed $\mathbf k$ are continuous. Define the sum-minus-integral
\begin{equation}
Q[F]=\sum_{\mathbf k\ne0}F(\mathbf k)-V\!\int\!\frac{d^3k}{(2\pi)^3}F(\mathbf k).
\end{equation}
Equation~(\ref{first}) becomes $E(V)-E_\infty=-Q[s]/(2V)$ to first order in $\delta G$. It remains to show that $Q[s]$ tends to a constant.

First suppose that $F$ vanishes at the origin as $k^2$ times a function of direction and is smooth elsewhere, with a decaying or zone-periodic continuation. The missing $\mathbf k=0$ term is then zero, and Poisson summation gives $Q[F]=V\sum_{\mathbf T\ne0}\tilde F(\mathbf T)$ over the supercell translations. A singularity of degree two in three dimensions has a Fourier transform falling as $T^{-5}$. Since $T\propto L$, this gives $Q[F]=O(L^3L^{-5})=O(L^{-2})$.

Next replace $s$ by $h(\hat{\mathbf k})e^{-\ell^2k^2}$, with $\ell$ a fixed atomic length. The change can be split with a smooth cutoff $\chi(\mathbf k)$ that is one near the origin and zero before the zone boundary. Both $s-h\chi$ and $h\chi-he^{-\ell^2k^2}$ are of the type just treated, so the replacement costs $O(L^{-2})$. Now put $\mathbf k=\boldsymbol\kappa/L$ and $\eta=\ell^2/L^2$. The $\boldsymbol\kappa$ are reciprocal vectors of a unit-volume cell of the given shape, and
\begin{equation}
S(\eta)=\sum_{\boldsymbol\kappa\ne0}h\,e^{-\eta\kappa^2}
-\int\!\frac{d^3\kappa}{(2\pi)^3}h\,e^{-\eta\kappa^2}.
\label{S}
\end{equation}
The derivative $dS/d\eta$ is minus the same difference with $h$ replaced by $\kappa^2h$. By the preceding argument it is a convergent sum of terms falling as $T^{-5}$, bounded as $\eta\to0$. Hence $S(\eta)=S+O(\eta)$, and
\begin{equation}
E(V)-E_\infty=-\frac{S}{2V}+O(V^{-5/3}),\qquad A=-\frac S2 .
\label{A}
\end{equation}
The constant $S$ depends on cell shape, orientation, $P$ and $C$, but not on $V$. The neglected $\delta G^2$ term is $O(V^{-2})$.

Two extensions matter for real crystals. With several atoms per primitive cell, eliminating the optical displacements leaves the acoustic term with relaxed moduli and the relaxed dipole, plus an optical term. In a nonpolar host such as silicon, this term tends to a single value at $\mathbf k=0$, whatever the direction of approach. Its $\mathbf k=0$ part is kept in the supercell, since optical displacements are not translations. Its sum and integral therefore differ only by $O(L^{-2})$, which does not alter the $1/V$ term. Secondly, host anharmonicity is not strictly confined to the core. The isolated strain falls as $r^{-3}$, so the cubic energy beyond a distance $L$ scales as $\int_L^\infty r^{-9}r^2dr\propto L^{-6}=V^{-2}$. Its part near the defect is included in the measured dipole.

\section{Second derivation: scaling the elastic field}

\subsection{The image strain}

Now treat the host as a linear elastic continuum and the defect as a point source with fixed $P$. Its force density is $-P_{ij}\partial_j\delta(\mathbf r)$, so its coupling to a displacement field is
\begin{equation}
\int P_{ij}(\partial_j\delta)u_i\,d^3r=-P_{ij}\varepsilon_{ij}(0),
\end{equation}
after one integration by parts. The equilibrium condition is
\begin{equation}
C_{ijlm}\partial_j\partial_mu_l=P_{ij}\partial_j\delta(\mathbf r).
\label{field}
\end{equation}

Let $\mathbf u_1(\mathbf s)$ be a periodic solution in a cell of unit volume. It exists because the net force is zero, and stability of the host makes it unique apart from a translation. For a similar cell of volume $L^3$, try
\begin{equation}
\mathbf u_L(\mathbf r)=L^{-2}\mathbf u_1(\mathbf r/L).
\end{equation}
Two derivatives multiply the left side of (\ref{field}) by $L^{-2}$, giving $L^{-4}$ in all. On the right, $\delta(L\mathbf s)=L^{-3}\delta(\mathbf s)$ and one derivative supplies another $L^{-1}$, again giving $L^{-4}$. The trial field is therefore the required periodic solution. The decaying field $\mathbf u_\infty$ of an isolated defect obeys the same scaling.

Subtract the two fields. Their common singular source cancels, so the difference is smooth at the defect and gives an image strain
\begin{equation}
\varepsilon^{\rm im}_{ij}(0)=\frac{e_{ij}}{L^3}=\frac{e_{ij}}{V},
\end{equation}
where $e_{ij}$ belongs to the unit cell. A direct sum of the strains of the images also has terms in $R^{-3}$, but the number of images in a shell grows as $R^2dR$. Such a sum depends on the order in which it is taken. Periodicity of the displacement, and hence zero mean strain, selects the value used here.

\subsection{The energy and an exactly solved case}

Switch the source on as $\lambda P$, with $\lambda$ from zero to one. At equilibrium only the explicit dependence on $\lambda$ contributes to $dE/d\lambda$. The difference between periodic and isolated energies obeys
\begin{equation}
\frac{d(E-E_\infty)}{d\lambda}=-P_{ij}\,\lambda\varepsilon^{\rm im}_{ij}(0).
\end{equation}
The divergent strain of a point source on itself has cancelled. Integration gives
\begin{equation}
E-E_\infty=-\tfrac12P_{ij}\varepsilon^{\rm im}_{ij}(0)=-\frac{P_{ij}e_{ij}}{2V}.
\label{realE}
\end{equation}
This is the inverse-volume law again. In Fourier form, $u(\mathbf k)=\Gamma^{-1}(-iP\mathbf k)$, and the strain supplies $i\mathbf k$. Their contraction with $P$ is $h$, so $P_{ij}e_{ij}=S$ and the two coefficients agree.

For a dilatation centre, $P_{ij}=p\delta_{ij}$, in an isotropic host, the field is curl-free and (\ref{field}) reduces to $C_{11}\nabla(\nabla\cdot\mathbf u)=p\nabla\delta$. Zero mean strain fixes the integration constant:
\begin{equation}
\nabla\cdot\mathbf u=\frac{p}{C_{11}}\left(\delta(\mathbf r)-\frac1V\right).
\end{equation}
The image dilatation is $-p/(C_{11}V)$, and (\ref{realE}) gives
\begin{equation}
A=\frac{p^2}{2C_{11}}>0 .
\label{iso}
\end{equation}
Physically, an expanding defect is squeezed because the fixed cell forbids net expansion. The result is the same for every cell shape. The reciprocal route agrees: for constant $h=p^2/C_{11}$, Poisson summation in (\ref{S}) leaves the missing $\boldsymbol\kappa=0$ term, so $S=-h$.

\subsection{Relaxing the cell as well}

Now let the cell vectors change, but keep subtracting the energy of the unstrained perfect host, so that the strain energy of the host is counted in $E$. A homogeneous strain then adds
\begin{equation}
\Delta E(\varepsilon)=-P:\varepsilon+\tfrac12V\,\varepsilon:C:\varepsilon .
\end{equation}
Setting the derivative to zero gives $\varepsilon=C^{-1}:P/V$. Substitution gives $\Delta E=-P:C^{-1}:P/(2V)$, and thus
\begin{equation}
A_{\rm free}=A-\tfrac12P:C^{-1}:P .
\label{free}
\end{equation}
The power is unchanged, but the coefficient can change sign. For the isotropic case, $A_{\rm free}=\frac12p^2(1/C_{11}-1/K)$, which is negative because the bulk modulus $K$ is smaller than $C_{11}$. Fixed-cell and zero-stress energies must not be mixed in (\ref{extrap}).

\section{What each derivation assumes}

Both derivations need a localised source without net force, a linear far field, similar cells and a prescribed mean strain. They differ in their treatment of the core. The lattice derivation allows a nonlinear core and identifies the next power. Its price is the long-wave expansion and the proof that the sum-minus-integral converges. The field derivation needs little beyond dimensional scaling, and it shows what the images do to the defect. It assumes a fixed point dipole and a continuum, so it cannot supply the lattice correction. If the dipole responds linearly to the image strain, the extra energy is quadratic in that strain, hence $O(V^{-2})$.

Both fail to give (\ref{law}) if the defect reconstructs differently in different cells. A net charge introduces a Coulomb interaction, whose scaling is $1/L$. Electric dipoles interact as $R^{-3}$ and add another $1/V$ term, so that the fitted slope is no longer purely elastic. If $A$ happens to vanish, the next term leads.

\section{An atomic test of the power and coefficient}

The law was tested on a face-centred cubic crystal with anharmonic Morse bonds of length $b$, stiffness $k$ and steepness $3/b$. One atom had twelve bonds stiffened by a factor 1.5. Their natural lengths were increased by 10\% in the $xy$ plane and by 4\% elsewhere. All atoms were relaxed in real space. The resulting dipole was $P_{xx}=P_{yy}=0.445$ and $P_{zz}=0.271\,kb^2$.

Cubic cells of 2916, 6912 and 16384 atoms gave an energy difference falling as $L^{-3.005}$. Fitting $E_\infty$, $V^{-1}$ and $V^{-5/3}$ terms gave $A=0.04407\,kb^5$, while (\ref{A}) gives 0.04410. In an $8\times8\times8$ cell, relaxing to zero stress lowered the energy by $6.48\times10^{-5}\,kb^2$ by atomic relaxation and $6.49\times10^{-5}$ by (\ref{free}).

Shape matters, but not uniformly. For cells elongated $2{:}1{:}1$, atoms and formula both give $A=0.0264\,kb^5$, about 40\% below the cube. For $1{:}1{:}2$ they give 0.0464 and 0.0465, only about 5\% above it. Two opposite trends were tested separately for the latter shape. With an isotropic dipole in this host, $A$ is 0.514 times its cubic-cell value. With the actual dipole in an elastically isotropic host at the same $C_{11}$ and $C_{12}$, it is 1.571 times that value. A small shape effect in one cell is therefore no licence to mix shapes.

In cubic cells of 32, 108 and 256 atoms, the true shift exceeds $A/V$ by 27\%, 8.8\% and 3.0\%, relative to $A/V$. From the first to the third, $L$ doubles and the excess falls by about nine, not by the four expected from the $V^{-5/3}$ term alone. Higher terms are thus still important in these small cells. The power $V^{-5/3}$ itself was assumed in the fit above, not measured.

\section{Germanium in silicon}

Consider one germanium atom replacing a silicon atom. Tetrahedral symmetry makes $P$ isotropic and forbids an electric dipole. The inputs assumed for this example, which are not reference data, are $C_{11}=166$, $C_{12}=64$ and $C_{44}=80$ GPa, so $K=(166+128)/3=98$ GPa, with lattice constants 0.543 nm for silicon and 0.566 nm for germanium. Assume that the alloy lattice constant varies linearly with composition. Real alloys bow below this line: the slope at dilute germanium is nearer 0.020 nm than 0.023 nm, which would lower $A$ by about a quarter. A site occupies $a^3/8$, so the relaxation volume per germanium atom is
\begin{equation}
\Delta V=\frac{3a^2\Delta a}{8}
=\frac{3(0.543)^2(0.023)}8=0.00254\ {\rm nm^3}.
\end{equation}
At zero stress $P=VC:\varepsilon$, hence $p=K\Delta V=1.56$ eV.

Equation (\ref{A}) for a cubic cell gives 0.691 times the isotropic estimate (\ref{iso}). Since $p^2/K=p\Delta V$,
\begin{align}
A&=0.691\,\frac{K}{C_{11}}\,\frac{p\Delta V}{2}
=0.81\ {\rm meV\,nm^3},\\
A_{\rm free}&=A-\frac{p\Delta V}{2}
=0.81-1.98=-1.17\ {\rm meV\,nm^3}.
\end{align}
The 64-atom cell has $V=1.281\ {\rm nm^3}$. Its leading-order image energy is $0.81/1.281=0.63$ meV at fixed cell and $-0.91$ meV at zero stress. At 512 atoms, with eight times the volume, these become 0.08 and $-0.11$ meV. Elastic images alone give no reason to enlarge the cell if an accuracy of 10 meV is sought.

The coefficient grows as the square of the dipole. A chosen isotropic dipole of 10 eV in the same 64-atom silicon cell gives 26 meV at fixed cell and $-38$ meV at zero stress. These are comparable with the thermal energy of 34 meV at 400 K, so a correction or a larger cell is then warranted when defect populations are wanted. At 64 atoms subtracting $A/V$ is not enough for 10 meV accuracy with so strong a dipole, because the lattice terms estimated below leave an error of about that size.

The model neglects several effects. If the bulk modulus rises by roughly 4 GPa per GPa of pressure, the 64-atom zero-stress volume strain of 0.20\% changes the bulk modulus by about 0.8\% for germanium. For the 10 eV dipole the corresponding figures are 1.3\% and 5\%. A germanium bulk modulus near 75 GPa implies an average stiffness change of about $-0.4\%$ for one atom in 64. Lattice corrections in the smallest cells are larger. In a Keating valence-force model of diamond silicon with the same $C_{11}$ and $C_{12}$, $C_{44}=79$ GPa and $p=1.53$ eV, the 64-atom shift is 0.89 meV at fixed cell against $A/V=0.61$ meV, and $-0.60$ meV at zero stress against $-0.88$ meV; at 216 atoms the fixed-cell values are 0.21 and 0.18 meV. For a dipole of 8.3 eV the 64-atom shift is 27 meV against $A/V=18$ meV. The 64-atom figures above are therefore good to about a half, not to the digits shown.

The inputs are meant to represent crystalline silicon near room temperature. A lattice-constant difference larger by 0.001 nm would raise $A$ by 9\%, and a rough softening of the moduli by 0.01\% per kelvin would lower it by about 1\% between 300 and 400 K at fixed $\Delta V$. The 4\% in the output applies the same rate from absolute zero. In a device the silicon around the defect may be strained. A linear strain of $+0.1\%$ along all three axes shifts the germanium energy by $-3p(0.001)=-4.7$ meV, about five times the 0.89 meV fixed-cell shift of the 64-atom Keating cell. A film strained by that amount in the (001) plane and free along its normal has a volume strain of only $2(1-C_{12}/C_{11})(0.001)=0.12\%$, and the shift is $-1.9$ meV. In a device such a shift is a physical response to strain. In a calculation meant for unstrained silicon it is an error from a wrongly set lattice constant, and since its leading part does not depend on $V$, extrapolation in $1/V$ does not remove that part. Near a silicon--oxide interface the uniform-host formula for $A$ no longer applies, and its error there has not been estimated. The remaining values are in the numerical output below.

\section*{Calculated quantities}
\begin{verbatim}
SPRING CRYSTAL (units: bond length b, stiffness k)
moduli C11, C12, C44 = 1.4142, 0.7071, 0.7071 k/b
dipole Pxx, Pyy, Pzz = 0.44541, 0.44541, 0.27146 k b^2
energy, 9x9x9 cubes (2916 atoms) = 0.0280723083 k b^2
energy, 12x12x12 cubes (6912 atoms) = 0.0280599082 k b^2
energy, 16x16x16 cubes (16384 atoms) = 0.0280546849 k b^2
extrapolated isolated energy = 0.0280508776 k b^2
measured power of 1/L = 3.005
A cube: atoms 0.04407, formula 0.04410 k b^5
A 1:1:2 cell: atoms 0.04641, formula 0.04648 k b^5
A 2:1:1 cell: atoms 0.02640, formula 0.02642 k b^5
A(1:1:2)/A(cube), isotropic dipole in this host = 0.514
A(1:1:2)/A(cube), this dipole in isotropic host = 1.571
zero-stress gain, 8x8x8: atoms -6.4805e-05, formula -6.4869e-05 k b^2
dipole left after that strain = 0.084 % of the original
true shift over A/V, minus 1, 2x2x2 = 26.6 %
true shift over A/V, minus 1, 3x3x3 = 8.8 %
true shift over A/V, minus 1, 4x4x4 = 3.0 %
isotropic check: A C11/p^2 = 0.500000 (cube), 0.500000 (1:1:2)
GERMANIUM ATOM IN SILICON (rough inputs)
C11, C12, C44, bulk modulus = 166, 64, 80, 98.0 GPa
lattice constants Si, Ge = 0.543, 0.566 nm
relaxation volume = 0.00254 nm^3
dipole p = 1.556 eV
A fixed cell = 0.8073 meV nm^3
A zero-stress cell = -1.1706 meV nm^3
A fixed over p^2/(2 C11) = 0.6914
64 atoms, V = 1.281 nm^3: fixed 0.6303, zero stress -0.9140 meV
216 atoms, V = 4.323 nm^3: fixed 0.1868, zero stress -0.2708 meV
512 atoms, V = 10.247 nm^3: fixed 0.0788, zero stress -0.1142 meV
1000 atoms, V = 20.013 nm^3: fixed 0.0403, zero stress -0.0585 meV
chosen dipole 10 eV, 64 atoms: fixed 26.05, zero stress -37.77 meV
NEGLECTED EFFECTS (estimates from rough inputs)
inputs: dK/dpressure 4, Ge bulk modulus 75 GPa, softening 1e-04 /K, T 400 K
Ge, 64 atoms: volume strain 0.199 %, modulus change 0.79 %
10 eV dipole, 64 atoms: volume strain 1.276 %, modulus change 5.11 %
stiffness contrast of one Ge in 64 = -0.37 %
thermal softening of moduli to 400 K = 4.0 %
A change if a_Ge - a_Si is 0.001 nm larger = 8.9 %
energy shift for host strain +0.1 % = -4.67 meV, at every V
thermal energy at 400 K = 34.47 meV
\end{verbatim}
